# Lattice permittivity of cubic hafnia from its polar phonon: a numerical check

```python
# Result under test: lattice part of the static permittivity of cubic HfO2,
#   eps_lat = Z^2 e^2 / (eps0 V mu w^2),  mu = 2 M_O M_Hf / (M_Hf + 2 M_O)
# Z: Hf Born charge (units of e); V: primitive-cell volume; w: angular
# frequency of the transverse polar mode; mu: reduced mass of Hf against 2 O.
# SI units are used inside unless a name says otherwise.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

born_hf = 5.85
volume_A3 = 32.5
wavenumber_to = 286.0
mass_hf_u, mass_o_u = 178.49, 15.999
eps_inf = 5.0              # rough typical electronic permittivity
field_MV_cm = 2.0

volume = volume_A3 * 1e-30
cm_to_omega = 2 * np.pi * sc.c * 100
omega_to = wavenumber_to * cm_to_omega
charge = born_hf * sc.e


def reduced_mass(m_hf, m_o):
    return 2 * m_o * m_hf / (m_hf + 2 * m_o)


def lattice_permittivity(mu, omega):
    return charge**2 / (sc.epsilon_0 * volume * mu * omega**2)


mu_u = reduced_mass(mass_hf_u, mass_o_u)
mu = mu_u * sc.atomic_mass
stiffness = mu * omega_to**2
eps_lat = lattice_permittivity(mu, omega_to)
omega_plasma = charge / np.sqrt(sc.epsilon_0 * volume * mu)
assert abs(eps_lat - 23) < 0.5

# Fluorite crystal: atoms 0 = Hf, 1 and 2 = O; bonds are summed one by one.
corners = np.array(list(itertools.product([1, -1], repeat=3))) / np.sqrt(3)
born = np.array([born_hf, -born_hf / 2, -born_hf / 2])
dipole_map = np.kron(born, np.eye(3)) * sc.e      # 3 x 9: displacements to dipole


def force_constants(spring_oo):
    matrix = np.zeros((9, 9))
    bonds = [(0, 1 if np.prod(n) > 0 else 2, n, 1.0) for n in corners]
    for axis in np.eye(3):
        bonds += [(1, 2, axis, spring_oo), (1, 2, -axis, spring_oo)]
    for i, j, n, k in bonds:
        block = k * np.outer(n, n)
        si, sj = slice(3*i, 3*i + 3), slice(3*j, 3*j + 3)
        matrix[si, si] += block
        matrix[sj, sj] += block
        matrix[si, sj] -= block
        matrix[sj, si] -= block
    return matrix


def polar_mode(matrix, m_hf, m_o):
    """Squared frequency and displacement pattern of the most polar mode."""
    masses = np.repeat([m_hf, m_o, m_o], 3) * sc.atomic_mass
    root = np.sqrt(masses)
    squares, vectors = np.linalg.eigh(matrix / np.outer(root, root))
    patterns = vectors / root[:, None]
    strength = np.linalg.norm(dipole_map @ patterns, axis=0)
    polar_count = int(np.sum(strength > 1e-6 * strength.max()))
    best = int(np.argmax(strength))
    return squares[best], patterns[:, best], polar_count


static_values = []
for spring_oo in (0.3, 0.8):
    unit_matrix = force_constants(spring_oo)
    square, pattern, polar_count = polar_mode(unit_matrix, mass_hf_u, mass_o_u)
    assert polar_count == 3
    scale = np.max(np.abs(pattern))
    assert np.allclose(pattern[3:6], pattern[6:9], atol=1e-8 * scale)
    assert np.allclose(mass_hf_u * pattern[:3], -2 * mass_o_u * pattern[3:6],
                       atol=1e-6 * scale * mass_hf_u)
    crystal = unit_matrix * omega_to**2 / square
    # Static force balance: no masses and no modes enter here.
    response = dipole_map @ np.linalg.pinv(crystal, rcond=1e-10) @ dipole_map.T
    tensor = response / (sc.epsilon_0 * volume)
    assert np.allclose(tensor, eps_lat * np.eye(3), atol=1e-7 * eps_lat)
    static_values.append(tensor[2, 2])

# Heavier oxygen: the frequency moves, the static response must not.
heavy_o_u = 17.999
heavy_square, _, _ = polar_mode(crystal, mass_hf_u, heavy_o_u)
heavy_mu = reduced_mass(mass_hf_u, heavy_o_u) * sc.atomic_mass
eps_heavy = lattice_permittivity(heavy_mu, np.sqrt(heavy_square))
heavy_wavenumber = np.sqrt(heavy_square) / cm_to_omega
assert heavy_wavenumber < wavenumber_to - 5
assert abs(eps_heavy / eps_lat - 1) < 1e-8

# Longitudinal mode: add the depolarizing-field force for a wave along z.
z_charge = dipole_map[2]
with_field = crystal + np.outer(z_charge, z_charge) / (
    sc.epsilon_0 * eps_inf * volume)
lo_square, _, _ = polar_mode(with_field, mass_hf_u, mass_o_u)
root_masses = np.sqrt(np.repeat([mass_hf_u, mass_o_u, mass_o_u], 3)
                      * sc.atomic_mass)
lo_square = np.linalg.eigvalsh(
    with_field / np.outer(root_masses, root_masses))[-1]
wavenumber_lo = np.sqrt(lo_square) / cm_to_omega
eps_total = eps_inf + eps_lat
assert abs(lo_square / omega_to**2 - eps_total / eps_inf) < 1e-7

# Driven quantum oscillator in units of hbar*w: free-energy shift at 300 K.
temperature = 300.0
thermal_ratio = sc.k * temperature / (sc.hbar * omega_to)
levels = np.arange(80)
ladder = np.diag(np.sqrt(levels[1:]), 1)
position = (ladder + ladder.T) / np.sqrt(2)


def free_energy(force, t):
    energies = np.linalg.eigvalsh(np.diag(levels + 0.5) - force * position)
    return -t * np.log(np.sum(np.exp(-energies / t)))


drive = 0.2
quantum_ratios = []
for t in (0.1, thermal_ratio):
    shift = free_energy(drive, t) - free_energy(0.0, t)
    quantum_ratios.append(-2 * shift / drive**2)   # 1 means classical response
assert np.allclose(quantum_ratios, 1.0, atol=1e-7)

# Morse Hf-O bonds: Hf moved along z inside its rigid cage of eight O atoms.
lattice_A = (4 * volume_A3)**(1 / 3)
bond_A = np.sqrt(3) * lattice_A / 4
morse_per_A = 2.0
bond_spring = 3 * stiffness / 8


def cage_force(u_A, stretch=1.0):
    """Restoring force divided by one angstrom, in N/m."""
    arms = corners * bond_A * stretch - np.array([0.0, 0.0, u_A])
    lengths = np.linalg.norm(arms, axis=1)
    decay = np.exp(-morse_per_A * (lengths - bond_A))
    slope = bond_spring / morse_per_A * (1 - decay) * decay
    return np.sum(-slope * arms[:, 2] / lengths)


def bond_model_permittivity(field):
    pull = charge * field / 1e-10
    u_A = brentq(lambda u: cage_force(u) - pull, 0.0, 0.2, xtol=1e-14)
    return charge * u_A * 1e-10 / (volume * sc.epsilon_0 * field)


field = field_MV_cm * 1e8
assert abs(bond_model_permittivity(1e6) / eps_lat - 1) < 1e-5
field_change = 100 * (bond_model_permittivity(field) / eps_lat - 1)
expansion = 1.003
step_A = 1e-3
stretched = (cage_force(step_A, expansion)
             - cage_force(-step_A, expansion)) / (2 * step_A)
expansion_change = 100 * (stiffness / stretched / expansion**3 - 1)
assert abs(field_change) < 5 and abs(expansion_change) < 20

displacement_pm = charge * field / stiffness * 1e12
polarization = sc.epsilon_0 * eps_lat * field * 100    # uC/cm2
one_oxygen_mu_u = mass_hf_u * mass_o_u / (mass_hf_u + mass_o_u)
eps_one_oxygen = lattice_permittivity(one_oxygen_mu_u * sc.atomic_mass, omega_to)
eps_low = lattice_permittivity(mu, 0.95 * omega_to)
eps_high = lattice_permittivity(mu, 1.05 * omega_to)
gigahertz_change = 1 / (1 - (2 * np.pi * 1e9 / omega_to)**2) - 1

print(f"Hf Born charge: {born_hf:.2f} e")
print(f"O Born charge: {born[1]:.3f} e")
print(f"primitive-cell volume: {volume_A3:.1f} A^3")
print(f"cubic lattice constant: {lattice_A:.3f} A")
print(f"Hf-O bond length: {bond_A:.3f} A")
print(f"Hf mass: {mass_hf_u:.2f} u")
print(f"O mass: {mass_o_u:.3f} u")
print(f"reduced mass, Hf against two O: {mu_u:.3f} u")
print(f"reduced mass: {mu:.4e} kg")
print(f"transverse wavenumber: {wavenumber_to:.1f} cm^-1")
print(f"transverse angular frequency: {omega_to:.4e} rad/s")
print(f"mode stiffness mu*w^2: {stiffness:.2f} N/m")
print(f"e^2/eps0: {sc.e**2 / sc.epsilon_0:.4e} N m^2")
print(f"ionic plasma wavenumber: {omega_plasma / cm_to_omega:.1f} cm^-1")
print(f"LATTICE PERMITTIVITY: {eps_lat:.2f} (dimensionless)")
print(f"force balance, O-O/Hf-O spring 0.3: {static_values[0]:.2f}")
print(f"force balance, O-O/Hf-O spring 0.8: {static_values[1]:.2f}")
print(f"wrong value with one O in reduced mass: {eps_one_oxygen:.2f}")
print(f"heavy oxygen mass: {heavy_o_u:.3f} u")
print(f"heavy-oxygen transverse wavenumber: {heavy_wavenumber:.1f} cm^-1")
print(f"heavy-oxygen lattice permittivity: {eps_heavy:.2f}")
print(f"quantum/classical response at 300 K: {quantum_ratios[1]:.6f}")
print(f"rough electronic permittivity: {eps_inf:.1f}")
print(f"total static permittivity: {eps_total:.1f}")
print(f"longitudinal wavenumber: {wavenumber_lo:.0f} cm^-1")
print(f"example field: {field_MV_cm:.1f} MV/cm")
print(f"Hf-O relative displacement: {displacement_pm:.2f} pm")
print(f"lattice polarization: {polarization:.2f} uC/cm2")
print(f"lattice permittivity, frequency 5% lower: {eps_low:.2f}")
print(f"lattice permittivity, frequency 5% higher: {eps_high:.2f}")
print(f"assumed Morse inverse range: {morse_per_A:.1f} A^-1")
print(f"bond-model change at example field: {field_change:.3f} %")
print(f"assumed linear expansion: {100 * (expansion - 1):.1f} %")
print(f"bond-model change from expansion: {expansion_change:.1f} %")
print(f"relative dispersion correction at 1 GHz: {gigahertz_change:.1e}")
print("every check passed")
```

Running it gives:

```
Hf Born charge: 5.85 e
O Born charge: -2.925 e
primitive-cell volume: 32.5 A^3
cubic lattice constant: 5.066 A
Hf-O bond length: 2.194 A
Hf mass: 178.49 u
O mass: 15.999 u
reduced mass, Hf against two O: 27.134 u
reduced mass: 4.5057e-26 kg
transverse wavenumber: 286.0 cm^-1
transverse angular frequency: 5.3872e+13 rad/s
mode stiffness mu*w^2: 130.77 N/m
e^2/eps0: 2.8992e-27 N m^2
ionic plasma wavenumber: 1381.9 cm^-1
LATTICE PERMITTIVITY: 23.35 (dimensionless)
force balance, O-O/Hf-O spring 0.3: 23.35
force balance, O-O/Hf-O spring 0.8: 23.35
wrong value with one O in reduced mass: 43.14
heavy oxygen mass: 17.999 u
heavy-oxygen transverse wavenumber: 272.2 cm^-1
heavy-oxygen lattice permittivity: 23.35
quantum/classical response at 300 K: 1.000000
rough electronic permittivity: 5.0
total static permittivity: 28.3
longitudinal wavenumber: 681 cm^-1
example field: 2.0 MV/cm
Hf-O relative displacement: 1.43 pm
lattice polarization: 4.13 uC/cm2
lattice permittivity, frequency 5% lower: 25.87
lattice permittivity, frequency 5% higher: 21.18
assumed Morse inverse range: 2.0 A^-1
bond-model change at example field: 0.008 %
assumed linear expansion: 0.3 %
bond-model change from expansion: 2.5 %
relative dispersion correction at 1 GHz: 1.4e-08
every check passed
```
